# Spin-coherent-state path integral: from Berry phase to classical precession

## What symmetry already fixes

A classical spin is a unit vector $\mathbf n(t)$ with energy $h(\mathbf n)$. Suppose its motion is first order in time, is linear in the energy function, conserves energy, and singles out no direction except through $h$. Since $|\mathbf n|=1$, the velocity is perpendicular to $\mathbf n$. Since $h$ is conserved, it is also perpendicular to $\partial h/\partial\mathbf n$. Hence

$$\dot{\mathbf n}=c\,\frac{\partial h}{\partial\mathbf n}\times\mathbf n .$$

The constant $c$ has the dimension of an inverse action. A spin of quantum number $S$ carries angular momentum $\hbar S$, so $c$ should be $1/(\hbar S)$ up to a sign and a pure number. Symmetry cannot supply these two; the quantum phase will.

Spin operators $\hat{\mathbf S}$ are dimensionless here, with $[\hat S_x,\hat S_y]=i\hat S_z$. The angles $\theta,\phi$ are the polar angles of $\mathbf n$.

## The simplest case: one spin-1/2

Take

$$|\mathbf n\rangle=\begin{pmatrix}\cos(\theta/2)\\ e^{i\phi}\sin(\theta/2)\end{pmatrix}.$$

Acting with $\mathbf n\cdot\boldsymbol\sigma$, the upper component becomes $\cos\theta\cos\frac\theta2+\sin\theta\sin\frac\theta2=\cos\frac\theta2$. The lower becomes $e^{i\phi}(\sin\theta\cos\frac\theta2-\cos\theta\sin\frac\theta2)=e^{i\phi}\sin\frac\theta2$. The state therefore points along $\mathbf n$. Its phase is chosen to be regular at the north pole.

Differentiate along a path. The two $\dot\theta$ terms in $\langle\mathbf n|\dot{\mathbf n}\rangle$ are $\mp\frac12\dot\theta\sin\frac\theta2\cos\frac\theta2$ and cancel, leaving

$$\langle\mathbf n|\dot{\mathbf n}\rangle=i\dot\phi\sin^2\tfrac\theta2=\tfrac i2(1-\cos\theta)\dot\phi. \tag{1}$$

For $H=\frac12\hbar\omega\sigma_z$ the Schrödinger equation gives

$$|\psi(t)\rangle=e^{-i\omega t/2}\begin{pmatrix}\cos(\theta/2)\\ e^{i(\phi_0+\omega t)}\sin(\theta/2)\end{pmatrix}.$$

The direction turns counterclockwise about $+z$ at rate $\omega$, and the state gains the phase $-\omega t/2$. This phase has two parts: $i\int\langle\mathbf n|\dot{\mathbf n}\rangle dt=-\frac12(1-\cos\theta)\omega t$, and $-\frac12\omega t\cos\theta$ from the mean energy. Their sum is $-\omega t/2$, as required.

## Any spin from $2S$ copies

The symmetric states of $2S$ spins-1/2 form a spin $S$. Define the coherent state as the product of $2S$ copies of $|\mathbf n\rangle$; then $\mathbf n\cdot\hat{\mathbf S}|\mathbf n\rangle=S|\mathbf n\rangle$. Overlaps multiply:

$$\langle\mathbf n'|\mathbf n\rangle=\left[\cos\tfrac{\theta'}2\cos\tfrac\theta2+e^{i(\phi-\phi')}\sin\tfrac{\theta'}2\sin\tfrac\theta2\right]^{2S}. \tag{2}$$

The squared modulus of the bracket is $\frac12[1+\cos\theta\cos\theta'+\sin\theta\sin\theta'\cos(\phi-\phi')]=\frac12(1+\mathbf n\cdot\mathbf n')$, so

$$|\langle\mathbf n'|\mathbf n\rangle|=\left(\frac{1+\mathbf n\cdot\mathbf n'}2\right)^S. \tag{3}$$

To sum over paths we need a resolution of identity. Expand in states with $j$ copies down, for which $\hat S_z=S-j$:

$$|\mathbf n\rangle=\sum_{j=0}^{2S}\binom{2S}{j}^{1/2}\cos^{2S-j}\tfrac\theta2\,\sin^j\tfrac\theta2\;e^{ij\phi}\,|S-j\rangle .$$

The square root arises because the normalized symmetric state has $\binom{2S}{j}$ terms, each of amplitude $\binom{2S}{j}^{-1/2}$. In $\int d\mathbf n\,|\mathbf n\rangle\langle\mathbf n|$ the $\phi$ integral removes terms with $j\neq j'$. With $x=\sin^2(\theta/2)$, so that $\sin\theta\,d\theta=2dx$, each diagonal element is

$$4\pi\binom{2S}{j}\int_0^1(1-x)^{2S-j}x^j\,dx=4\pi\binom{2S}{j}\frac{j!\,(2S-j)!}{(2S+1)!}=\frac{4\pi}{2S+1}.$$

Therefore

$$\frac{2S+1}{4\pi}\int d\mathbf n\,|\mathbf n\rangle\langle\mathbf n|=1. \tag{4}$$

Sphere quadrature for $S=2$ reproduces the identity matrix to $2.4\times10^{-15}$.

## The path integral

Divide the time $T$ into $N$ slices $\epsilon=T/N$. The spin space is finite, so $e^{-i\epsilon H/\hbar}=1-i\epsilon H/\hbar+O(\epsilon^2)$, and $N$ such errors add to $O(1/N)$. Insert (4) between the factors, with $\mathbf n_0=\mathbf n_i$ and $\mathbf n_N=\mathbf n_f$:

$$\langle\mathbf n_f|e^{-iHT/\hbar}|\mathbf n_i\rangle=\lim_{N\to\infty}\int\prod_{k=1}^{N-1}\frac{2S+1}{4\pi}d\mathbf n_k\prod_{k=0}^{N-1}\langle\mathbf n_{k+1}|1-\tfrac{i\epsilon}\hbar H|\mathbf n_k\rangle. \tag{5}$$

This sliced expression defines the path integral.

A test Hamiltonian with no rotation axis of symmetry is

$$\frac H\hbar=\mathbf b\cdot\hat{\mathbf S}-\frac{k\hat S_z^2-p\hat S_x^2}{2S-1}, \tag{6}$$

with $\mathbf b=(0.3,-0.2,1)$, $k=0.8$, $p=0.5$ in inverse time units. For $S=2$, $T=1$ and end directions $(\theta,\phi)=(1.0,0.4)$ and $(1.2,0.9)$, the explicit sum over paths on a sphere grid misses the amplitude from the matrix exponential by $7.22\times10^{-4}$ at $N=1000$ and $3.61\times10^{-4}$ at $N=2000$. The halving is the expected $1/N$ law.

**Smooth paths.** When neighbouring vectors are close,

$$\langle\mathbf n_{k+1}|\mathbf n_k\rangle\simeq1-\epsilon\langle\mathbf n|\dot{\mathbf n}\rangle,$$

because normalization makes $\langle\dot{\mathbf n}|\mathbf n\rangle=-\langle\mathbf n|\dot{\mathbf n}\rangle$. By the product rule, $2S$ copies give $2S$ times (1). The energy factor tends to $1-i\epsilon h(\mathbf n)/\hbar$, where $h(\mathbf n)=\langle\mathbf n|H|\mathbf n\rangle$. Multiplying all slices gives $e^{iA/\hbar}$ with

$$A[\mathbf n]=\int_0^T dt\left[-\hbar S(1-\cos\theta)\dot\phi-h(\mathbf n)\right]. \tag{7}$$

The overlaps also have moduli below one. Since $\mathbf n\cdot\mathbf n'=1-|\Delta\mathbf n|^2/2$, equation (3) gives $(1-|\Delta\mathbf n|^2/4)^S\simeq e^{-S|\Delta\mathbf n|^2/4}$. On a smooth path $|\Delta\mathbf n|\propto1/N$, so the total exponent falls as $1/N$.

The same factor shows the limit of (7). It permits jumps of size about $S^{-1/2}$ in every slice, however short the slice. Typical paths in (5) are therefore not smooth, and (7) is a shorthand for the integral. It earns its use at large $S$: when $h/S$ is held fixed, the whole action is proportional to $S$, and contributions away from stationary paths tend to cancel.

## The Berry phase as an area

For a closed loop circling the north pole once, the enclosed solid angle is

$$\Omega=\oint d\phi\int_0^{\theta(\phi)}\sin\theta'd\theta'=\oint(1-\cos\theta)\,d\phi,$$

so the first term of (7) contributes the phase $-S\Omega$. Take the non-circular loop $\theta=1+0.3\cos2s$, $\phi=s+0.2\sin s$, with $0\le s\le2\pi$. Its solid angle is 2.96432 sr. Adding the phases of the overlaps of 4000 steps for $S=2$ gives $-5.92864$ rad, which is $-2\times2.96432$; the product of the overlaps fixes this phase modulo $2\pi$. The lost modulus is an exponent of only $4.37\times10^{-3}$.

The pole used as reference is a convention. Multiplying $|\mathbf n\rangle$ by $e^{-2iS\phi}$ makes it regular at the south pole and changes the Berry term to

$$-\hbar S(1-\cos\theta)\dot\phi+2\hbar S\dot\phi=\hbar S(1+\cos\theta)\dot\phi .$$

The addition is a total derivative and cannot alter an equation of motion. On a loop it adds $4\pi S$ per turn, which is a multiple of $2\pi$ because $2S$ is an integer.

## Variation over unit vectors

Vary the path with its ends fixed. The Berry term changes by

$$\delta A_B=-\hbar S\int dt\left[\sin\theta\,\dot\phi\,\delta\theta+(1-\cos\theta)\,\delta\dot\phi\right].$$

Integrate the second term by parts. The boundary part vanishes, and $\frac{d}{dt}(1-\cos\theta)=\sin\theta\,\dot\theta$, so

$$\delta A_B=\hbar S\int dt\,\sin\theta\,(\dot\theta\,\delta\phi-\dot\phi\,\delta\theta).$$

To write this without angles, use the local unit vectors $\mathbf e_\theta,\mathbf e_\phi$, with $\mathbf n\times\mathbf e_\theta=\mathbf e_\phi$ and $\mathbf n\times\mathbf e_\phi=-\mathbf e_\theta$. Then

$$\delta\mathbf n=\delta\theta\,\mathbf e_\theta+\sin\theta\,\delta\phi\,\mathbf e_\phi,\qquad \mathbf n\times\dot{\mathbf n}=\dot\theta\,\mathbf e_\phi-\sin\theta\,\dot\phi\,\mathbf e_\theta .$$

Their scalar product is the integrand above. Including the energy,

$$\delta A=\int dt\;\delta\mathbf n\cdot\left(\hbar S\,\mathbf n\times\dot{\mathbf n}-\frac{\partial h}{\partial\mathbf n}\right). \tag{8}$$

The reference pole has disappeared. Because $|\mathbf n|=1$, the variation $\delta\mathbf n$ is an arbitrary tangent vector, and stationarity demands that only the tangential part of the bracket vanish:

$$\hbar S\,\mathbf n\times\dot{\mathbf n}=\frac{\partial h}{\partial\mathbf n}-\mathbf n\left(\mathbf n\cdot\frac{\partial h}{\partial\mathbf n}\right).$$

Take the cross product with $\mathbf n$ from the left. On the left side, $\mathbf n\times(\mathbf n\times\dot{\mathbf n})=\mathbf n(\mathbf n\cdot\dot{\mathbf n})-\dot{\mathbf n}=-\dot{\mathbf n}$. On the right, the radial term drops out. Hence

$$\boxed{\;\hbar S\,\dot{\mathbf n}=\frac{\partial h}{\partial\mathbf n}\times\mathbf n\;} \tag{9}$$

This fixes the missing constant: $c=+1/(\hbar S)$. For $h=\hbar\omega Sn_z$ it gives $\dot{\mathbf n}=\omega\hat{\mathbf z}\times\mathbf n$, the rotation found for spin-1/2.

**Numerical variation.** For (6), apart from a constant, $h/(\hbar S)=\mathbf b\cdot\mathbf n-\frac12kn_z^2+\frac12pn_x^2$. Take the trial path $\theta=1+0.2\sin t$, $\phi=0.4+0.7t$ for $0\le t\le3$, and displace it along each axis with profile $\sin(\pi t/3)(1+0.3t)$. Differencing the action gives $-0.74445$, $0.44738$ and $-0.03778$ in units of $\hbar S$ for $x,y,z$; formula (8) gives the same digits. For the solution of (9) starting at $(1.0,0.4)$, the largest of the three is $2.3\times10^{-8}$. Run backwards, that path gives 1.626. Reversal changes the sign of $\dot{\mathbf n}$, so the two terms of (8) add instead of cancelling. The Berry phase thus selects the sense of precession.

**End points.** Equation (9) is first order: $\mathbf n_i$ alone determines $\mathbf n(T)$. A real stationary path joins $\mathbf n_i$ to $\mathbf n_f$ in time $T$ only if $\mathbf n_f=\mathbf n(T)$. The variation with fixed ends identifies the equation of motion; it does not promise a solution for every pair of ends.

## When the classical path is exact

Let $H=\hbar\mathbf b\cdot\hat{\mathbf S}$. This is a sum of one-copy Hamiltonians, so each of the $2S$ copies evolves separately and identically. The state remains coherent: $|\psi\rangle=e^{i\alpha}|\mathbf n(t)\rangle$. Inserting it in the Schrödinger equation and projecting on $\langle\mathbf n|$,

$$-\hbar\dot\alpha+i\hbar\langle\mathbf n|\dot{\mathbf n}\rangle=h\quad\Longrightarrow\quad\hbar\dot\alpha=-\hbar S(1-\cos\theta)\dot\phi-h .$$

So $\alpha=A/\hbar$: the action along the classical path is the quantum phase, for every $S$. For $S=1/2$, $3/2$ and $4$, with the same $\mathbf b$ and $t=3$, the predicted state including its phase agrees with matrix evolution to $2.5\times10^{-7}$ in norm. Equation (3) then gives the amplitude to arrive elsewhere: its modulus is $[(1+\mathbf n_f\cdot\mathbf n(T))/2]^S$, which at large $S$ is concentrated around the classical end point.

## Nonlinear energies and the order $1/S$

Anisotropy makes $H$ quadratic in spin. Its mean follows from the copies. In $\hat S_z^2=\frac14(\sum_a\sigma_{z,a})^2$ there are $2S$ terms equal to 1 and $2S(2S-1)$ cross terms with mean $n_z^2$:

$$\langle\mathbf n|\hat S_z^2|\mathbf n\rangle=\tfrac S2+S\left(S-\tfrac12\right)n_z^2. \tag{10}$$

This explains the divisor $2S-1$ in (6): it keeps the direction-dependent part of $h/S$ independent of $S$. The anisotropy terms require $S>1/2$, since for spin-1/2 the square in (10) is a constant.

Equation (9) still gives the correct initial rate. Rotate $|\mathbf n\rangle$ by a small angle $\eta$ about $\mathbf a$. To first order its mean energy changes by

$$\eta\,(\mathbf a\times\mathbf n)\cdot\frac{\partial h}{\partial\mathbf n}=i\eta\,\langle[\mathbf a\cdot\hat{\mathbf S},H]\rangle .$$

The quantum rate is therefore

$$\frac{d}{dt}\langle\mathbf a\cdot\hat{\mathbf S}\rangle=\frac i\hbar\langle[H,\mathbf a\cdot\hat{\mathbf S}]\rangle=-\frac1\hbar(\mathbf a\times\mathbf n)\cdot\frac{\partial h}{\partial\mathbf n}=\frac1\hbar\,\mathbf a\cdot\left(\frac{\partial h}{\partial\mathbf n}\times\mathbf n\right),$$

which is (9), because $\langle\hat{\mathbf S}\rangle=S\mathbf n$ at that instant. Later the state is in general no longer coherent. With (6), the same start and $t=2$, the distance between $\langle\hat{\mathbf S}\rangle/S$ and the classical vector is $9.77\times10^{-3}$, $4.88\times10^{-3}$ and $2.44\times10^{-3}$ for $S=20$, $40$ and $80$. At this fixed time it falls as $1/S$.

The smooth action itself has an ambiguity of this order. One can also write

$$\hat S_z=\frac{2S+1}{4\pi}\int d\mathbf n\,(S+1)n_z|\mathbf n\rangle\langle\mathbf n| .$$

To see this, note that in state $j$ the integrals below (3) give $x$ the mean $(j+1)/(2S+2)$. Since $n_z=1-2x$, the right side becomes $(S+1)-(j+1)=S-j$. Slices built from such a function, the upper symbol, also converge to the propagator. For (6) with $S=2$ and $T=1$, the operator error is $2.07\times10^{-3}$ at $N=1000$ and $1.03\times10^{-3}$ at $N=2000$. Yet reading a smooth action from them would, already for an $H$ linear in the spin, give a precession rate too large by the factor $(S+1)/S$, which is three for spin-1/2. The non-smooth paths make up the difference. The exact linear case rules out the upper symbol in (7), but it cannot fix the quadratic terms: replacing $\hat{\mathbf S}$ by $S\mathbf n$ agrees with $h$ for every linear $H$. What singles out $h=\langle\mathbf n|H|\mathbf n\rangle$ is that it gives the exact initial rate. For (6) with $S=20$ and $t=2$, the plain replacement misses the quantum mean by $2.6\times10^{-2}$ instead of $9.77\times10^{-3}$.

## A perpendicular memory layer

An electron's moment is opposite to its spin. Let $\mathbf m=-\mathbf n$, with total moment $\mu=g\mu_BS$ and energy $E(\mathbf m)$. The effective field is $\mathbf B_{\rm eff}=-\mu^{-1}\partial E/\partial\mathbf m$, so $\partial h/\partial\mathbf n=\mu\mathbf B_{\rm eff}$. With $\gamma=g\mu_B/\hbar>0$, equation (9) becomes

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B_{\rm eff}. \tag{11}$$

This is the Landau–Lifshitz equation without damping. For a layer with perpendicular easy axis, $E=-\mu(Bm_z+\frac12B_km_z^2)$ and $\mathbf B_{\rm eff}=(B+B_km_z)\hat{\mathbf z}$. The cone angle $\theta_m$ between $\mathbf m$ and $+z$ stays constant, and

$$f=\frac\gamma{2\pi}(B+B_k\cos\theta_m). \tag{12}$$

For $B_k=0$ this is the Larmor frequency at any angle; for a narrow cone it tends to $\gamma(B+B_k)/2\pi$.

Take rough typical values for a CoFeB/MgO free layer: diameter 40 nm, thickness 1.5 nm, magnetization 1100 kA/m, $g=2.1$ and effective anisotropy field $B_k=300$ mT, net of the mean demagnetizing field. Apply $B=100$ mT and set $\theta_m=30°$. Then

$$\mu=(1.1\times10^6\ \mathrm{A/m})\,\pi(20\ \mathrm{nm})^2(1.5\ \mathrm{nm})=2.07\times10^{-18}\ \mathrm{A\,m^2},$$

and $S=\mu/(g\mu_B)=1.06\times10^5$. The field in (12) is $100+300\cos30°=359.8$ mT, so $f=29.39\ \mathrm{GHz/T}\times0.3598\ \mathrm T=10.6$ GHz, with a period of 94.6 ps. The cone subtends 0.842 sr. The spin lies at polar angle 150°, so its Berry phase per turn is $-2\pi S(1+\cos30°)$. Adding $4\pi S$ gives the equivalent $+0.842\,S=8.96\times10^4$ rad.

Real layers are also damped. With a rough damping constant of 0.01, the cone shrinks to 28.2° after one period and to half its angle in 1.02 ns, about eleven periods; meanwhile (12) drifts towards 11.8 GHz. In equilibrium, heat tilts the moment by 5.8° rms at 300 K and 6.3° at 358 K, with magnetization and $B_k$ held fixed, which is no small fraction of the cone. An axial stray field of 10 mT shifts $f$ by 0.29 GHz, or 3%.

Treating the layer as one rigid spin is also approximate. For a stiffness of 15 pJ/m and a narrow cone, exchange puts the lowest nonuniform mode only 6.8 GHz above the uniform one, with dipolar shifts left out; these raise the gap by roughly 2 GHz. In the same limit, the uneven static demagnetizing field along $z$ couples the uniform motion to the first radial mode with 77 mT when taken at the midplane and about 70 mT when averaged over the thickness, against an exchange field of about 1 T. This part alone gives an admixture of 0.07 to 0.08 in amplitude. The uneven transverse demagnetizing field of the precessing moment adds about half as much again, for a total near 0.10, and the mixing lowers the lowest mode by about 0.4 GHz below the rigid-spin value.

Quantum spreading is slower than damping. The $2S$ copies give $n_z$ a standard deviation $\sin\theta_m/\sqrt{2S}$, hence a Gaussian spread $\sigma=\gamma B_k\sin\theta_m/\sqrt{2S}$ in precession rate. The mean transverse spin decays as $e^{-\sigma^2t^2/2}$ and reaches $1/e$ at $t=\sqrt2/\sigma=23.6$ ns. A sum over all levels of the full spin gives 0.368 of the initial length at that time. For this layer, damping therefore changes the motion predicted by (11) well before finite $S$ does.

## Calculated quantities

```
TESTS OF THE CONSTRUCTION (hbar = 1, pure numbers)
identity by sphere quadrature, S=2: error 2.4e-15
N=1000 slices: path-sum error 7.221e-04, upper-symbol 2.067e-03
N=2000 slices: path-sum error 3.609e-04, upper-symbol 1.034e-03
loop solid angle: 2.96432 sr
loop overlap phase, S=2: -5.92864 rad
loop modulus loss, 4000 steps: 4.373e-03
trial path, variation x: direct -0.74445, formula -0.74445
trial path, variation y: direct 0.44738, formula 0.44738
trial path, variation z: direct -0.03778, formula -0.03778
largest variation, classical path: 2.3e-08
largest variation, reversed path: 1.626
linear H, state error incl. phase: 2.5e-07
nonlinear H, S=20: deviation from classical 9.768e-03
nonlinear H, S=40: deviation from classical 4.882e-03
nonlinear H, S=80: deviation from classical 2.442e-03
FREE LAYER, INPUTS (rough typical values)
diameter 40 nm, thickness 1.5 nm
magnetization 1100 kA/m, g factor 2.1
applied field 100 mT, anisotropy field 300 mT
cone angle 30 deg, damping 0.01
exchange stiffness 15 pJ/m
FREE LAYER, RESULTS
magnetic moment: 2.073e-18 A m^2
total spin S: 1.0646e+05
gamma/(2 pi): 29.392 GHz/T
field setting the rate: 359.8 mT
precession frequency: 10.576 GHz
period: 94.56 ps
solid angle of cone: 0.8418 sr
Berry phase per turn (mod 2 pi), S*cap: 8.962e+04 rad
NEGLECTED EFFECTS
damped cone after one period: 28.24 deg
time for cone to halve: 1.019 ns
barrier at 300 K: 133.5 kT
thermal rms tilt at 300 K: 5.75 deg
thermal rms tilt at 358 K: 6.29 deg
shift by 10 mT axial stray field: 0.294 GHz
exchange cost, lowest nonuniform mode: 6.79 GHz
demagnetizing field mixing radial mode: 76.6 mT
exchange field of that mode: 1001 mT
estimated mixing amplitude: 0.076
quantum dephasing time (1/e): 23.56 ns
transverse length then, level sum: 0.36788
```
